# Electron Density and Porosity from the X-Ray Critical Angle: a numerical check

```python
"""
Result under test: x-rays of frequency w meet a medium of electron density n_e.
In atomic units the index is 1 - delta, delta = 2 pi n_e / w^2, and total external
reflection ends at the grazing angle theta_c = sqrt(2 delta), so that
n_e = w^2 theta_c^2 / (4 pi) = q_c^2 / (16 pi r_e), with q = 2 k sin(theta).
Symbols: r_e classical electron radius, k vacuum wave number, loss = beta/delta,
depth z grows into the medium, densities are in electrons per cubic angstrom.
The film and substrate are round model parameters, not a named material.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
R_E = const.physical_constants["classical electron radius"][0] * 1e10
ALPHA = const.fine_structure

photon_eV = 8000.0
film_density, wall_density, substrate_density = 0.40, 0.64, 0.70
thickness = 1000.0
film_loss, substrate_loss = 0.01, 0.02


def wave_number(q, density, loss=0.0):
    """Normal wave number in a medium, on the decaying branch."""
    square = np.asarray(q)**2 / 4 - 4*np.pi*R_E*density*(1 - 1j*loss)
    root = np.sqrt(square + 0j)
    return np.where(root.imag < 0, -root, root)


def half_space(q, density, loss=0.0):
    k0, k1 = np.asarray(q) / 2, wave_number(q, density, loss)
    return np.abs((k0 - k1) / (k0 + k1))**2


def film_on_substrate(q, d, loss_f, loss_s):
    k0 = np.asarray(q) / 2
    k1 = wave_number(q, film_density, loss_f)
    k2 = wave_number(q, substrate_density, loss_s)
    top, bottom = (k0 - k1)/(k0 + k1), (k1 - k2)/(k1 + k2)
    trip = np.exp(2j * k1 * d)
    return np.abs((top + bottom*trip) / (1 + top*bottom*trip))**2


def integrated_reflectivity(q, potential, z_deep, z_top, k_deep, max_step):
    """Integrate the wave equation upward from the transmitted wave."""
    def slope(z, y):
        return [y[1], (potential(z) - q*q/4) * y[0]]
    run = solve_ivp(slope, (z_deep, z_top), [1 + 0j, 1j*complex(k_deep)],
                    rtol=1e-9, atol=1e-12, max_step=max_step)
    psi, dpsi = run.y[:, -1]
    down = psi + dpsi / (0.5j*q)
    up = psi - dpsi / (0.5j*q)
    return abs(up / down)**2


def density_from_q(q_edge):
    return q_edge**2 / (16*np.pi*R_E)


# Index and critical angle from the atomic-unit formulas
omega = photon_eV / HARTREE
n_au = film_density * BOHR**3
delta = 2*np.pi*n_au / omega**2
k = omega * ALPHA / BOHR
theta_c = np.sqrt(2*delta)
plasma_eV = np.sqrt(4*np.pi*n_au) * HARTREE
q_c = 4*np.sqrt(np.pi*R_E*film_density)
q_s = 4*np.sqrt(np.pi*R_E*substrate_density)

# Bound electron: integrate its motion and project on the driving cosine
bound_eV = 1600.0
ratio = photon_eV / bound_eV
times = np.linspace(0, 2*np.pi, 4001)
motion = solve_ivp(lambda t, y: [y[1], -y[0] - np.cos(ratio*t)],
                   (0, 2*np.pi), [0, 0], t_eval=times, rtol=1e-10, atol=1e-12)
amplitude = simpson(motion.y[0]*np.cos(ratio*times), x=times) / np.pi
binding_factor = amplitude * ratio**2
assert abs(binding_factor - ratio**2/(ratio**2 - 1)) < 1e-5

# Sum of spherical wavelets from a thin sheet, with a smooth wide aperture
path = np.linspace(0, 800, 80001)
aperture = np.exp(-0.5*(path/100)**2)
wavelets = -R_E*film_density*2*np.pi*simpson(np.exp(1j*k*path)*aperture, x=path)
delta_wavelets = -wavelets.imag / k
assert abs(delta_wavelets/delta - 1) < 1e-4

# Snell's law against the normal wave number of the wave equation
index = np.sqrt(1 - 4*np.pi*n_au/omega**2)
theta = 1.5*theta_c
inside = np.arccos(np.cos(theta)/index)
k_inside = float(wave_number(2*k*np.sin(theta), film_density).real)
assert abs(index*k*np.sin(inside)/k_inside - 1) < 1e-6

# Small-angle step, with its leading correction tested at a large delta
theta_full = np.arccos(1 - delta)
assert abs(theta_full/theta_c - 1) < 1e-6
big = 0.01
assert abs((np.arccos(1 - big)/np.sqrt(2*big) - 1)/(big/12) - 1) < 0.01
for energy in (photon_eV, 2*photon_eV):
    w = energy / HARTREE
    edge = np.arccos(np.sqrt(1 - 4*np.pi*n_au/w**2))
    assert abs(2*w*ALPHA/BOHR*np.sin(edge)/q_c - 1) < 1e-6

# Density from one reflectivity value of a transparent half-space
V_film = 4*np.pi*R_E*film_density


def smooth_step(loss):
    return lambda z: V_film*(1 - 1j*loss)*0.5*(1 + np.tanh(z/0.2))


q_point = 1.5*q_c
R_point = integrated_reflectivity(q_point, smooth_step(0.0), 4.0, -4.0,
                                  wave_number(q_point, film_density), 0.05)
r_point = np.sqrt(R_point)
density_point = density_from_q(q_point*2*np.sqrt(r_point)/(1 + r_point))
assert abs(density_point/film_density - 1) < 1e-3
q_below = 0.8*q_c
R_below = integrated_reflectivity(q_below, smooth_step(0.0), 4.0, -4.0,
                                  wave_number(q_below, film_density), 0.05)
assert abs(R_below - 1) < 1e-6

# The other polarization differs only to order delta
q_scan = np.linspace(0.5, 2.0, 301)*q_c
k1_scan = wave_number(q_scan, film_density)
r_p = (index**2*q_scan/2 - k1_scan)/(index**2*q_scan/2 + k1_scan)
assert np.max(np.abs(np.abs(r_p)**2 - half_space(q_scan, film_density))) < 2e-5

# Absorption rounds the edge
R_edge = integrated_reflectivity(q_c, smooth_step(film_loss), 4.0, -4.0,
                                 wave_number(q_c, film_density, film_loss), 0.05)
root = np.sqrt(2*film_loss)
assert abs(R_edge - (1 - root + film_loss)/(1 + root + film_loss)) < 1e-3
q_half = brentq(lambda q: float(half_space(q, film_density, film_loss)) - 0.5,
                0.9*q_c, 1.3*q_c)
density_half = density_from_q(q_half)

# Film on a denser substrate: no film edge without absorption
q_low = np.linspace(0.3*q_s, 0.999*q_s, 2000)
transparent = film_on_substrate(q_low, thickness, 0.0, 0.0)
assert np.max(np.abs(transparent - 1)) < 1e-9

# With absorption: first dip, then the standing-wave correction
q_grid = np.linspace(0.9*q_c, 0.999*q_s, 20001)
R_grid = film_on_substrate(q_grid, thickness, film_loss, substrate_loss)
minima = np.where((R_grid[1:-1] < R_grid[:-2]) & (R_grid[1:-1] < R_grid[2:]))[0] + 1
q_dip, R_dip = q_grid[minima[0]], R_grid[minima[0]]
for q in (0.9*q_c, q_dip, 1.2*q_c, 1.6*q_c):
    direct = integrated_reflectivity(
        q, lambda z: V_film*(1 - 1j*film_loss), thickness, 0.0,
        wave_number(q, substrate_density, substrate_loss), np.inf)
    formula = film_on_substrate(q, thickness, film_loss, substrate_loss)
    assert abs(direct - formula) < 1e-5
kappa = np.sqrt(q_s**2 - q_dip**2)/2
k_standing = brentq(lambda x: x*thickness + np.arctan(x/kappa) - np.pi,
                    0.0, np.pi/thickness)
density_naive = density_from_q(q_dip)
density_dip = density_from_q(np.sqrt(q_dip**2 - 4*k_standing**2))
assert density_naive/film_density - 1 > 0.03
assert abs(density_dip/film_density - 1) < 0.005

# A very thick absorbing film acts as a half-space near its edge
thick = 40000.0
q_near = np.linspace(0.9, 1.05, 200)*q_c
difference = np.max(np.abs(film_on_substrate(q_near, thick, film_loss, substrate_loss)
                           - half_space(q_near, film_density, film_loss)))
assert difference < 1e-4

# Edge of a periodic wall/void stack, from the trace of its transfer matrix
fill = film_density / wall_density


def stack_density(period):
    def trace_condition(k_square):
        wall = np.array([[0, 1], [4*np.pi*R_E*wall_density - k_square, 0]])
        void = np.array([[0, 1], [-k_square, 0]])
        cell = expm(void*period*(1 - fill)) @ expm(wall*period*fill)
        return np.trace(cell)/2 - 1
    edge_square = brentq(trace_condition, 0.5*V_film, 1.2*V_film, xtol=1e-14)
    return edge_square / (4*np.pi*R_E)


density_fine, density_coarse = stack_density(16.0), stack_density(160.0)
assert abs(density_fine/film_density - 1) < 1e-3
assert density_coarse/film_density < 0.98

# Porosity and its sensitivity
angle_error = 1e-5
density_shifted = omega**2*(theta_c + angle_error)**2/(4*np.pi)/BOHR**3
relative_shift = density_shifted/film_density - 1
assert abs(relative_shift/(2*angle_error/theta_c) - 1) < 0.01


def porosity(density, wall=wall_density):
    return 1 - density/wall


print(f"photon energy                       {photon_eV:.0f} eV")
print(f"vacuum wavelength                   {2*np.pi/k:.4f} angstrom")
print(f"vacuum wave number k                {k:.4f} 1/angstrom")
print(f"classical electron radius           {R_E:.4e} angstrom")
print(f"film electron density               {film_density:.2f} 1/angstrom^3")
print(f"wall electron density               {wall_density:.2f} 1/angstrom^3")
print(f"substrate electron density          {substrate_density:.2f} 1/angstrom^3")
print(f"film thickness                      {thickness:.0f} angstrom")
print(f"beta/delta, film and substrate      {film_loss:.2f} {substrate_loss:.2f}")
print(f"plasma energy of film               {plasma_eV:.3f} eV")
print(f"delta from formula                  {delta:.4e}")
print(f"delta from summed wavelets          {delta_wavelets:.4e}")
print(f"critical angle sqrt(2 delta)        {theta_c:.6f} rad")
print(f"same angle in degrees               {np.degrees(theta_c):.4f} deg")
print(f"relative error of sqrt(2 delta)     {theta_full/theta_c - 1:.1e}")
print(f"q_c of film                         {q_c:.5f} 1/angstrom")
print(f"q_c of substrate                    {q_s:.5f} 1/angstrom")
print(f"bound-electron resonance            {bound_eV:.0f} eV")
print(f"its response / free response        {binding_factor:.4f}")
print("-- half-space of film material --")
print(f"R at 0.8 q_c, no absorption         {R_below:.5f}")
print(f"R at 1.5 q_c, no absorption         {R_point:.5f}")
print(f"density from that R                 {density_point:.4f} 1/angstrom^3")
print(f"R at q_c with absorption            {R_edge:.4f}")
print(f"q where R = 0.5, with absorption    {q_half:.5f} 1/angstrom")
print(f"density if read at R = 0.5          {density_half:.4f} 1/angstrom^3")
print("-- film on denser substrate --")
print(f"lowest R below substrate edge, b=0  {transparent.min():.6f}")
print(f"first dip, with absorption          {q_dip:.5f} 1/angstrom")
print(f"R at first dip                      {R_dip:.4f}")
print(f"substrate decay constant kappa      {kappa:.5f} 1/angstrom")
print(f"standing-wave k1                    {k_standing:.6f} 1/angstrom")
print(f"density, dip taken as edge          {density_naive:.4f} 1/angstrom^3")
print(f"density, dip corrected              {density_dip:.4f} 1/angstrom^3")
print(f"thick film for half-space test      {thick:.0f} angstrom")
print(f"largest R difference there          {difference:.1e}")
print("-- pores and porosity --")
print(f"stack density, period 16 angstrom   {density_fine:.5f} 1/angstrom^3")
print(f"stack density, period 160 angstrom  {density_coarse:.5f} 1/angstrom^3")
print(f"porosity from true density          {porosity(film_density):.4f}")
print(f"porosity, dip taken as edge         {porosity(density_naive):.4f}")
print(f"porosity, dip corrected             {porosity(density_dip):.4f}")
print(f"porosity if wall density 5% higher  {porosity(film_density, 1.05*wall_density):.4f}")
print(f"angle error assumed                 {angle_error:.0e} rad")
print(f"relative density error from it      {relative_shift:.5f}")
print("all tests passed")
```

Printed output:

```
photon energy                       8000 eV
vacuum wavelength                   1.5498 angstrom
vacuum wave number k                4.0542 1/angstrom
classical electron radius           2.8179e-05 angstrom
film electron density               0.40 1/angstrom^3
wall electron density               0.64 1/angstrom^3
substrate electron density          0.70 1/angstrom^3
film thickness                      1000 angstrom
beta/delta, film and substrate      0.01 0.02
plasma energy of film               23.485 eV
delta from formula                  4.3089e-06
delta from summed wavelets          4.3089e-06
critical angle sqrt(2 delta)        0.002936 rad
same angle in degrees               0.1682 deg
relative error of sqrt(2 delta)     3.6e-07
q_c of film                         0.02380 1/angstrom
q_c of substrate                    0.03149 1/angstrom
bound-electron resonance            1600 eV
its response / free response        1.0417
-- half-space of film material --
R at 0.8 q_c, no absorption         1.00000
R at 1.5 q_c, no absorption         0.02129
density from that R                 0.4000 1/angstrom^3
R at q_c with absorption            0.7544
q where R = 0.5, with absorption    0.02415 1/angstrom
density if read at R = 0.5          0.4118 1/angstrom^3
-- film on denser substrate --
lowest R below substrate edge, b=0  1.000000
first dip, with absorption          0.02447 1/angstrom
R at first dip                      0.0061
substrate decay constant kappa      0.00991 1/angstrom
standing-wave k1                    0.002861 1/angstrom
density, dip taken as edge          0.4227 1/angstrom^3
density, dip corrected              0.3996 1/angstrom^3
thick film for half-space test      40000 angstrom
largest R difference there          1.9e-07
-- pores and porosity --
stack density, period 16 angstrom   0.39983 1/angstrom^3
stack density, period 160 angstrom  0.38267 1/angstrom^3
porosity from true density          0.3750
porosity, dip taken as edge         0.3395
porosity, dip corrected             0.3756
porosity if wall density 5% higher  0.4048
angle error assumed                 1e-05 rad
relative density error from it      0.00682
all tests passed
```
